# Pump-Probe Spectra of Vibrational Polaritons from a Transient Susceptibility: a program that tests the result

```python
# Result under test: the pump-probe response of a vibrational polariton follows from
#   S(w) = (1-2f)/(w0-w-i*g1/2) + 2f/(w0-delta-w-i*g2/2)
#   D(w) = wc-w-i*kappa/2-G^2*S(w),  T = (kappa/2)^2/|D|^2,
#   A = kappa*G^2*Im(S)/|D|^2.
# f: fraction in level 1; delta: w01-w12; G: half the lossless Rabi splitting;
# g1, g2, kappa: full widths of 0-1, 1-2 and cavity; T, A: transmittance, absorptance.
# Frequencies are wavenumbers in cm^-1; x means w-w0, and the cavity has wc=w0.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.signal import argrelmax

w0, G, delta = 2000.0, 20.0, 20.0
kappa, g1, g2 = 10.0, 4.0, 6.0
dipole_debye, eps_b = 0.5, 2.0


def response_parts(x, f, shift=delta):
    bleached = (1 - 2*f)/(-x - 0.5j*g1)
    excited = 2*f/(-shift - x - 0.5j*g2)
    return bleached, excited


def spectrum(x, f, coupling=G, shift=delta):
    s01, s12 = response_parts(x, f, shift)
    D = -x - 0.5j*kappa - coupling**2*(s01 + s12)
    T = (kappa/2)**2/np.abs(D)**2
    A01 = kappa*coupling**2*s01.imag/np.abs(D)**2
    A12 = kappa*coupling**2*s12.imag/np.abs(D)**2
    return T, A01, A12


def mode_matrix(f, shift=delta, lossy=False):
    c01, c12 = G*np.sqrt(1 - 2*f), G*np.sqrt(2*f)
    M = np.array([[0, c01, c12], [c01, 0, 0], [c12, 0, -shift]], complex)
    if lossy:
        M -= 0.5j*np.diag([kappa, g1, g2])
    return M


# Finite-kick response of an explicitly propagated molecular density matrix.
def kicked_response(freqs, f, shift, width01, width12):
    levels = np.arange(4)
    energy = w0*levels - shift*levels*(levels - 1)/2
    mu = np.diag(np.sqrt([1., 2., 3.]), 1)
    mu = mu + mu.T
    rho = np.diag([1 - f, f, 0., 0.])
    kick = 1e-4
    U = expm(1j*kick*mu)
    change = (U @ rho @ U.conj().T - U.conj().T @ rho @ U)/(2*kick)
    t = np.arange(0, 10, 2e-4)
    signal = np.zeros(t.size, complex)
    for m in range(4):
        for n in range(4):
            if mu[n, m] != 0:
                width = width01 if min(m, n) == 0 else width12
                phase = np.exp((-1j*(energy[m]-energy[n]) - width/2)*t)
                signal += mu[n, m]*change[m, n]*phase
    return np.array([trapezoid(signal*np.exp(1j*w*t), t) for w in freqs])


probe = np.linspace(1960, 2020, 13)
kicked = kicked_response(probe, 0.1, delta, g1, g2)
formula = sum(response_parts(probe - w0, 0.1))
response_error = np.max(np.abs(kicked - formula))
# The neglected antiresonant response is of order 1/(2*w0).
assert response_error < 1e-3
harmonic_cold = kicked_response(probe, 0.0, 0.0, g1, g1)
harmonic_hot = kicked_response(probe, 0.3, 0.0, g1, g1)
harmonic_change = np.max(np.abs(harmonic_hot - harmonic_cold))
assert harmonic_change < 1e-5

# Morse oscillator with the same two transition frequencies, on a sinc grid.
we, wexe = w0 + delta, delta/2
depth = we**2/(4*wexe)
a_morse = np.sqrt(we/(2*depth))
step = 0.1
q = np.arange(-7, 9, step)
diff = np.subtract.outer(np.arange(q.size), np.arange(q.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2/3, 2*(-1.0)**diff/safe**2)/step**2
H = we/2*kinetic + np.diag(depth*(1 - np.exp(-a_morse*q))**2)
E, psi = np.linalg.eigh(H)
x01 = psi[:, 0] @ (q*psi[:, 1])
x12 = psi[:, 1] @ (q*psi[:, 2])
dipole_ratio = (x12/x01)**2
assert abs(E[1] - E[0] - w0) < 1e-3
assert abs(E[2] - E[1] - (w0 - delta)) < 1e-3
assert abs(dipole_ratio - 2) < 0.03


# Full Fabry-Perot sums for a filled first-order cavity.
def airy_error(wc, f):
    x = np.linspace(-45, 45, 1801)
    S = sum(response_parts(x, f))
    index = np.sqrt(1 + 2*G**2*S/wc)
    R = 1 - np.pi*kappa/wc
    phase = 2*np.pi*(wc + x)*index/wc
    den = 1 - R*np.exp(1j*phase)
    t = (1 - R)*np.exp(0.5j*phase)/den
    r = np.sqrt(R)*(1 - np.exp(1j*phase))/den
    T_airy = np.abs(t)**2
    A_airy = 1 - T_airy - np.abs(r)**2
    T, A01, A12 = spectrum(x, f)
    return max(np.max(np.abs(T_airy-T)), np.max(np.abs(A_airy-A01-A12)))


airy_2000, airy_20000 = airy_error(w0, 0.01), airy_error(10*w0, 0.01)
assert airy_2000 < 0.06
assert airy_20000 < 0.2*airy_2000

# Bleaching limit, including unequal cavity and molecular losses.
far_poles = np.linalg.eigvals(mode_matrix(0.2, 1e7, True))
near = np.sort(far_poles[np.abs(far_poles) < 1000].real)
bleach_formula = np.sqrt(4*G**2*(1 - 0.4) - (kappa-g1)**2/4)
assert abs(near[1] - near[0] - bleach_formula) < 1e-3

# First-order shifts on both sides of the lower-polariton resonance.
small = 1e-4
for shift in (10.0, 40.0):
    values = np.linalg.eigvalsh(mode_matrix(small, shift))
    upper = values[np.argmin(np.abs(values - G))] - G
    lower = values[np.argmin(np.abs(values + G))] + G
    assert np.isclose(upper, -small*G*shift/(G+shift), rtol=5e-3)
    assert np.isclose(lower, small*G*shift/(shift-G), rtol=5e-3)
values = np.linalg.eigvalsh(mode_matrix(small))
assert np.isclose((values[1]-values[0])/2, G*np.sqrt(small), rtol=5e-3)
assert np.isclose((values[1]+values[0])/2 + G, small*G/4, rtol=1e-2)
assert np.isclose(values[2] - G, -small*G/2, rtol=5e-3)

# Loading of the lower polariton and the nonmonotonic absorptance.
gL = (kappa + g1)/2
T0, A0, _ = spectrum(-G, 0.0)
T1, A1_01, A1_12 = spectrum(-G, 0.01)
T5, A5_01, A5_12 = spectrum(-G, 0.05)
loading_formula = (1 + 4*G**2*0.01/(gL*g2))**-2
assert np.isclose(T1/T0, loading_formula, rtol=0.02)
assert T5 < T1 < T0
assert A1_01 + A1_12 > A0 > A5_01 + A5_12

# Zero curvature of T at x=-G: compare the local formula, where this marks the
# dip threshold, with the full response at large G.
aL, b = gL/2, g2/2
dip_g_squared = b*(np.sqrt((aL+b)**2 + b**2) - (aL+b))
big_G, h = 2000.0, 0.05


def centre_curvature(g_squared):
    points = -big_G + np.array([-h, 0.0, h])
    T = spectrum(points, g_squared/big_G**2, big_G, big_G)[0]
    return (T[0] - 2*T[1] + T[2])/h**2


dip_numeric = brentq(centre_curvature, 0.1, 10)
assert np.isclose(dip_numeric, dip_g_squared, rtol=0.01)
window = np.arange(-40, -4, 0.01)


def lower_peak_count(f):
    return len(argrelmax(spectrum(window, f)[0])[0])


assert lower_peak_count(0.0) == 1 and lower_peak_count(0.05) == 2
trial_f = np.arange(0, 0.0501, 0.0002)
full_onset = next(f for f in trial_f if lower_peak_count(f) == 2)

# Density from Gaussian units, then the coupling independently in SI units.
erg_per_cm = const.h*const.c*100*1e7
mu_gauss = dipole_debye*1e-18
density = 3*eps_b*(G*erg_per_cm)**2/(2*np.pi*w0*erg_per_cm*mu_gauss**2)
mu_SI = dipole_debye*1e-21/const.c
omega_SI = 2*np.pi*const.c*100*w0
G_SI = np.sqrt(omega_SI*density*1e6*mu_SI**2
               / (6*const.hbar*const.epsilon_0*eps_b))
G_back = G_SI/(2*np.pi*const.c*100)
assert np.isclose(G_back, G, rtol=1e-6)

print(f"w0 = wc = {w0:.1f} cm^-1; w12 = {w0-delta:.1f} cm^-1")
print(f"G = {G:.1f}, delta = {delta:.1f} cm^-1")
print(f"kappa = {kappa:.1f}, gamma1 = {g1:.1f}, gamma2 = {g2:.1f} cm^-1")
print(f"dipole = {dipole_debye:.2f} D; eps_b = {eps_b:.1f} (no unit)")
print(f"required density = {density:.4e} cm^-3")
print(f"coupling recovered in SI = {G_back:.5f} cm^-1")
print(f"lossless Rabi splitting = {2*G:.3f} cm^-1"
      f" = {2*G*erg_per_cm*1e-7/const.e*1e3:.4f} meV")
print(f"Morse dipole-squared ratio = {dipole_ratio:.5f} (no unit)")
print(f"kick-response maximum error = {response_error:.2e} cm")
print(f"harmonic response change, f=0.3: {harmonic_change:.2e} cm")
print(f"Airy maximum T/A error, wc=2000 cm^-1: {airy_2000:.5f}")
print(f"Airy maximum T/A error, wc=20000 cm^-1: {airy_20000:.5f}")
for f in (0.01, 0.05):
    print(f"f={f:.2f}: bleaching-only splitting = "
          f"{2*G*np.sqrt(1-2*f):.4f} cm^-1")
for shift in (10.0, 40.0):
    values = np.linalg.eigvalsh(mode_matrix(0.01, shift))
    upper = values[np.argmin(np.abs(values-G))]
    lower = values[np.argmin(np.abs(values+G))]
    estimate = -2*0.01*G*shift**2/(shift**2-G**2)
    print(f"f=0.01, delta={shift:.0f} cm^-1: splitting change "
          f"{upper-lower-2*G:+.4f}, first order {estimate:+.4f} cm^-1")
grid = np.arange(-45, 45, 0.01)
for f in (0.0, 0.01, 0.05):
    lossless = np.linalg.eigvalsh(mode_matrix(f)) + w0
    poles = np.linalg.eigvals(mode_matrix(f, lossy=True))
    poles = poles[np.argsort(poles.real)]
    print(f"f={f:.2f}: lossless levels (cm^-1) = "
          + ", ".join(f"{v:.3f}" for v in lossless))
    print("  lossy pole centre/full width (cm^-1): "
          + ", ".join(f"{w0+p.real:.3f}/{-2*p.imag:.3f}" for p in poles))
    T = spectrum(grid, f)[0]
    peaks = argrelmax(T)[0]
    print("  T maxima, position (cm^-1)/height: "
          + ", ".join(f"{w0+grid[i]:.2f}/{T[i]:.4f}" for i in peaks))
    TL, AL01, AL12 = spectrum(-G, f)
    print(f"  at 1980 cm^-1: T={TL:.4f}, A={AL01+AL12:.4f}, "
          f"A01={AL01:.4f}, A12={AL12:.4f}")
    load = G**2*sum(response_parts(-G, f)).imag
    print(f"  molecular load a at 1980 cm^-1 = {load:.4f} cm^-1")
print(f"LP T ratio at f=0.01: full {T1/T0:.4f}, formula "
      f"{loading_formula:.4f}")
print(f"LP width gamma_L = {gL:.2f} cm^-1")
print(f"G^2 f for zero curvature of T at x=-G: formula {dip_g_squared:.4f}, "
      f"large-G spectrum {dip_numeric:.4f} cm^-2")
print(f"local dip threshold for G=20 cm^-1: f = {dip_g_squared/G**2:.5f}")
print(f"full-spectrum dip onset on 0.0002 grid: f = {full_onset:.4f}")
print("done: every assertion held")
```

Output:

```
w0 = wc = 2000.0 cm^-1; w12 = 1980.0 cm^-1
G = 20.0, delta = 20.0 cm^-1
kappa = 10.0, gamma1 = 4.0, gamma2 = 6.0 cm^-1
dipole = 0.50 D; eps_b = 2.0 (no unit)
required density = 1.5175e+20 cm^-3
coupling recovered in SI = 20.00000 cm^-1
lossless Rabi splitting = 40.000 cm^-1 = 4.9594 meV
Morse dipole-squared ratio = 2.01000 (no unit)
kick-response maximum error = 2.39e-04 cm
harmonic response change, f=0.3: 8.78e-17 cm
Airy maximum T/A error, wc=2000 cm^-1: 0.01565
Airy maximum T/A error, wc=20000 cm^-1: 0.00156
f=0.01: bleaching-only splitting = 39.5980 cm^-1
f=0.05: bleaching-only splitting = 37.9473 cm^-1
f=0.01, delta=10 cm^-1: splitting change +0.1283, first order +0.1333 cm^-1
f=0.01, delta=40 cm^-1: splitting change -0.5302, first order -0.5333 cm^-1
f=0.00: lossless levels (cm^-1) = 1980.000, 1980.000, 2020.000
  lossy pole centre/full width (cm^-1): 1980.000/6.000, 1980.056/7.000, 2019.944/7.000
  T maxima, position (cm^-1)/height: 1979.76/0.5152, 2020.24/0.5152
  at 1980 cm^-1: T=0.5127, A=0.4061, A01=0.4061, A12=0.0000
  molecular load a at 1980 cm^-1 = 1.9802 cm^-1
f=0.01: lossless levels (cm^-1) = 1978.047, 1982.053, 2019.899
  lossy pole centre/full width (cm^-1): 1978.088/6.601, 1982.069/6.387, 2019.843/7.013
  T maxima, position (cm^-1)/height: 1977.74/0.3097, 1981.70/0.2776, 2020.14/0.5159
  at 1980 cm^-1: T=0.2698, A=0.4973, A01=0.2094, A12=0.2878
  molecular load a at 1980 cm^-1 = 4.6073 cm^-1
f=0.05: lossless levels (cm^-1) = 1975.748, 1984.765, 2019.487
  lossy pole centre/full width (cm^-1): 1975.778/6.723, 1984.793/6.211, 2019.429/7.066
  T maxima, position (cm^-1)/height: 1974.92/0.2143, 1984.94/0.1742, 2019.73/0.5193
  at 1980 cm^-1: T=0.0611, A=0.3692, A01=0.0435, A12=0.3257
  molecular load a at 1980 cm^-1 = 15.1155 cm^-1
LP T ratio at f=0.01: full 0.5263, formula 0.5244
LP width gamma_L = 7.00 cm^-1
G^2 f for zero curvature of T at x=-G: formula 1.9767, large-G spectrum 1.9773 cm^-2
local dip threshold for G=20 cm^-1: f = 0.00494
full-spectrum dip onset on 0.0002 grid: f = 0.0078
done: every assertion held
```
